\section*{Power-law blinking and weak ergodicity breaking: problems with solutions}

\textbf{Conventions.} A quantum dot is either bright (on) or dark (off). An uninterrupted stay in one state is a sojourn, and all sojourns are independent. A sojourn time has the density $\psi(t)$, the survival probability $S(t)=\int_t^\infty\psi(t')\,dt'$ and the Laplace transform $\hat\psi(s)=\int_0^\infty e^{-st}\psi(t)\,dt$. Subscripts 1 and 2 mark bright and dark sojourns. An observation runs from time 0 to $t$; $T(t)$ is the bright time it contains, and $x=T/t$ is the on fraction. The sign $\simeq$ means that the ratio of the two sides tends to 1 in the stated limit. Complex powers take their principal branch. Angle brackets denote an average over trajectories.

\subsection*{Problem 1. First return of a diffusing coordinate}

A coordinate $y$ diffuses on a line with diffusion constant $D$. The dot is bright for $y>0$ and dark for $y<0$. Each sojourn starts at a distance $b$ from the boundary $y=0$ and ends at the first arrival there; the coordinate is then placed at distance $b$ on the other side. Find $\psi(t)$, its long-time form, and $\hat\psi(s)$ for small $s$.

\textbf{Solution.} Take a bright sojourn. The density $c(y,t)$ of trajectories that have not yet reached the boundary obeys $\partial_t c=D\,\partial_y^2c$, with $c(0,t)=0$ and $c(y,0)=\delta(y-b)$. A negative image source at $-b$ meets the boundary condition:
\begin{equation}
c(y,t)=\frac{e^{-(y-b)^2/4Dt}-e^{-(y+b)^2/4Dt}}{\sqrt{4\pi Dt}} .
\end{equation}
Integration over $y>0$ gives the survival probability, and its negative time derivative gives the density:
\begin{equation}
S(t)=\operatorname{erf}\frac{b}{\sqrt{4Dt}},\qquad
\psi(t)=\frac{b}{\sqrt{4\pi D}}\,t^{-3/2}\,e^{-b^2/4Dt}.
\label{first}
\end{equation}
As $t\to\infty$ the exponential tends to 1, so $\psi(t)\simeq b\,(4\pi D)^{-1/2}\,t^{-3/2}$. Reflection $y\to-y$ gives the same density for dark sojourns, so the two amplitudes are equal. After a time of 100 $b^2/D$ a fraction 0.0564 of the sojourns is still unfinished.

As a function of the starting distance, $\hat\psi$ satisfies $D\,\partial_b^2\hat\psi=s\hat\psi$. It equals 1 at $b=0$ and stays bounded as $b\to\infty$. Therefore
\begin{equation}
\hat\psi(s)=e^{-b\sqrt{s/D}},\qquad 1-\hat\psi(s)\simeq b\sqrt{s/D}\quad(s\to0).
\label{lapfirst}
\end{equation}

\subsection*{Problem 2. Transform of a power-law tail}

Let $\psi(t)\simeq A\,t^{-1-a}$ as $t\to\infty$, with $A>0$ and $0<a<1$. Show that the mean sojourn time diverges, and find $1-\hat\psi(s)$ for small $s$.

\textbf{Solution.} Integrating the tail gives $S(t)\simeq(A/a)\,t^{-a}$. The mean sojourn time equals $\int_0^\infty S(t)\,dt$, which diverges because $a<1$. Integration by parts, followed by the substitution $t=v/s$, gives
\begin{equation}
1-\hat\psi(s)=s\int_0^\infty e^{-st}S(t)\,dt=\int_0^\infty e^{-v}\,S(v/s)\,dv .
\end{equation}
Since $S\le1$ and $S$ has the tail above, a constant $C$ exists with $S(t)\le C\,t^{-a}$ for all $t>0$. The integrand divided by $s^a$ is thus bounded by the integrable function $C\,v^{-a}e^{-v}$, and the limit may be taken under the integral:
\begin{equation}
1-\hat\psi(s)\simeq\frac{A}{a}\,s^a\int_0^\infty v^{-a}e^{-v}\,dv=\frac{A\,\Gamma(1-a)}{a}\,s^a .
\label{tauber}
\end{equation}
For $a=1/2$ and $A=b/\sqrt{4\pi D}$ this reproduces (\ref{lapfirst}), because $\Gamma(1/2)=\sqrt\pi$. The next problem needs just one consequence of (\ref{tauber}): for every fixed $\lambda>0$,
\begin{equation}
\frac{1-\hat\psi(\lambda s)}{1-\hat\psi(s)}\to\lambda^a\qquad(s\to0).
\label{regular}
\end{equation}

\subsection*{Problem 3. Transform of the bright time}

Bright and dark sojourns alternate, and the first one is bright. Find
\begin{equation}
Q(s,u)=\int_0^\infty e^{-st}\,\langle e^{-uT(t)}\rangle\,dt ,\qquad s,u>0 .
\end{equation}
Then find its long-time limit when both densities satisfy (\ref{regular}) with the same $a$ and have equal amplitudes, $[1-\hat\psi_1(s)]/[1-\hat\psi_2(s)]\to1$.

\textbf{Solution.} Put $p=s+u$. Time spent in the bright state carries the weight $e^{-pt}$, and time spent in the dark state carries $e^{-st}$. A completed pair of sojourns therefore contributes the factor $\hat\psi_1(p)\hat\psi_2(s)$. After any number of completed pairs the observation ends in one of two ways. If it ends in a bright sojourn, the last factor is $\int_0^\infty e^{-pt}S_1\,dt=[1-\hat\psi_1(p)]/p$. If it ends in a dark one, a completed bright sojourn precedes an unfinished dark one, with the factor $\hat\psi_1(p)[1-\hat\psi_2(s)]/s$. The geometric series over the number of pairs gives
\begin{equation}
Q(s,u)=\frac{\dfrac{1-\hat\psi_1(p)}{p}+\hat\psi_1(p)\,\dfrac{1-\hat\psi_2(s)}{s}}{1-\hat\psi_1(p)\,\hat\psi_2(s)} .
\label{renewal}
\end{equation}

Long times correspond to small $s$ and $u$ at a fixed ratio. Replace $(s,u)$ by $(\epsilon s,\epsilon u)$, multiply $Q$ by $\epsilon$, and let $\epsilon\to0$. The denominator is $(1-\hat\psi_1)+\hat\psi_1(1-\hat\psi_2)$, with the arguments $\epsilon p$ and $\epsilon s$. Dividing numerator and denominator by $1-\hat\psi_1(\epsilon)$ and using (\ref{regular}) gives
\begin{equation}
\epsilon\,Q(\epsilon s,\epsilon u)\to G(s,u)=\frac{(s+u)^{a-1}+s^{a-1}}{(s+u)^a+s^a} .
\label{scaling}
\end{equation}
For a first sojourn that is dark, the factor $\hat\psi_1(p)$ in the numerator of (\ref{renewal}) is replaced by a factor $\hat\psi_2(s)$ on the other term. Both factors tend to 1, so $G$ does not depend on the initial state.

\subsection*{Problem 4. Distribution of the on fraction}

Show that $x$ has a limiting density $p(x)$ as $t\to\infty$, and find it.

\textbf{Solution.} With $t=\tau/\epsilon$ the left side of (\ref{scaling}) reads
\begin{equation}
\epsilon\,Q(\epsilon s,\epsilon u)=\int_0^\infty e^{-s\tau}\,\big\langle e^{-u\tau\,x(\tau/\epsilon)}\big\rangle\,d\tau .
\label{tau}
\end{equation}
If $x$ has a limiting density $p$, the integral over $\tau$ tends to $\int_0^1p(x)\,dx/(s+ux)$. The task is to write $G$ in this form. Set $s=z$ and $u=-1$, which continues $G$ analytically:
\begin{equation}
G(z,-1)=\frac{(z-1)^{a-1}+z^{a-1}}{(z-1)^a+z^a} .
\end{equation}

Off the real axis the phases of $z^a$ and $(z-1)^a$ differ by less than $\pi a<\pi$, so the denominator has no zero there. On $z<0$ both powers acquire the same phase, and the quotient takes equal values on the two sides of the axis. The function is thus analytic outside the segment $[0,1]$. It behaves as $1/z$ at large $|z|$, and at the ends of the segment it diverges more weakly than a pole. Cauchy's theorem, with the contour drawn around the segment, then gives
\begin{equation}
G(z,-1)=\int_0^1\frac{p(x)}{z-x}\,dx,\qquad p(x)=-\frac1\pi\,\operatorname{Im}G(x+i0,-1).
\label{stieltjes}
\end{equation}
Just above the segment $(z-1)^a=(1-x)^ae^{i\pi a}$ and $(z-1)^{a-1}=-(1-x)^{a-1}e^{i\pi a}$. Hence
\begin{equation}
G(x+i0,-1)=\frac{x^{a-1}-(1-x)^{a-1}e^{i\pi a}}{x^a+(1-x)^ae^{i\pi a}} .
\label{edge}
\end{equation}
Multiply numerator and denominator by the complex conjugate of the denominator. The imaginary part of the new numerator is
\begin{equation}
-\sin(\pi a)\left[x^{a-1}(1-x)^a+x^a(1-x)^{a-1}\right]=-\sin(\pi a)\,[x(1-x)]^{a-1},
\end{equation}
because $(1-x)+x=1$. The new denominator is the squared modulus of the old one. The result is
\begin{equation}
p(x)=\frac{\sin\pi a}{\pi}\;\frac{[x(1-x)]^{a-1}}{x^{2a}+(1-x)^{2a}+2\cos(\pi a)\,[x(1-x)]^a} .
\label{lamperti}
\end{equation}
It is positive, and the coefficient of $1/z$ at large $|z|$ shows that its integral is 1.

It remains to justify the limit. Since $T$ never decreases, the average in (\ref{tau}) is a non-increasing function of $\tau$. For such functions, convergence of the Laplace transform implies convergence at every point where the limit is continuous. By (\ref{stieltjes}) and the homogeneity of $G$, the limit is $\int_0^1p(x)\,e^{-u\tau x}\,dx$, which is continuous. At $\tau=1$ this is convergence of the Laplace transform of the law of $x$ for every $u>0$, so the law of $x$ converges to (\ref{lamperti}).

\subsection*{Problem 5. Mean, variance and cumulative distribution}

Find the mean and variance of $x$ and the probability $P(X)$ that $x<X$. Evaluate the case $a=1/2$. Compare with sojourns of finite mean.

\textbf{Solution.} Expand $G(1,u)=\langle(1+ux)^{-1}\rangle=1-u\langle x\rangle+u^2\langle x^2\rangle-\dots$ in powers of $u$. From (\ref{scaling}),
\begin{equation}
G(1,u)=\frac{2+(a-1)u+\tfrac12(a-1)(a-2)u^2+\dots}{2+au+\tfrac12a(a-1)u^2+\dots}
=1-\frac u2+\left(\frac12-\frac a4\right)u^2+\dots
\end{equation}
The moments follow by comparison:
\begin{equation}
\langle x\rangle=\frac12,\qquad \langle x^2\rangle-\langle x\rangle^2=\frac{1-a}{4}.
\label{variance}
\end{equation}
The variance does not vanish, however long the observation. This is weak ergodicity breaking. Each sojourn ends after a finite time with probability 1, because $S(t)\to0$, so every trajectory keeps visiting both states; yet its time average stays random and differs from the ensemble mean.

For the cumulative distribution use $w=[x/(1-x)]^a$, for which $dw=a\,x^{a-1}(1-x)^{-a-1}dx$. Dividing numerator and denominator of (\ref{lamperti}) by $(1-x)^{2a}$ gives
\begin{equation}
p(x)\,dx=\frac{\sin\pi a}{\pi a}\,\frac{dw}{w^2+2w\cos\pi a+1}.
\end{equation}
Integration from $w=0$, where $\arctan(\cot\pi a)=\pi/2-\pi a$, yields
\begin{equation}
P(X)=1-\frac1{2a}+\frac1{\pi a}\arctan\frac{[X/(1-X)]^a+\cos\pi a}{\sin\pi a}.
\label{cdf}
\end{equation}

For $a=1/2$ the cosine vanishes and the denominator of (\ref{lamperti}) becomes $x+(1-x)=1$. The diffusing coordinate of Problem 1 therefore obeys the arcsine law
\begin{equation}
p(x)=\frac{1}{\pi\sqrt{x(1-x)}},\qquad P(X)=\frac2\pi\arcsin\sqrt X .
\label{arcsine}
\end{equation}

If both kinds of sojourn have the same finite mean $\bar t$, then $1-\hat\psi(s)\simeq\bar t\,s$. Equation (\ref{renewal}) then gives the limit $2/(2s+u)=1/(s+u/2)$. This is the transform of an on fraction fixed at $x=1/2$, so the time average equals the ensemble mean.

\subsection*{Problem 6. Return from uniformly distributed traps}

A spherical dot of radius $R$ sits in an unbounded glass or polymer matrix with a uniform density of traps. A hot carrier, at an energy $V_1$ below the top of the matrix barrier, tunnels into a trap at distance $r$ from the dot surface. The trap level lies $V_2>V_1$ below the barrier top, and the carrier later tunnels back. For square barriers and a carrier mass $m$ the model rates are
\begin{equation}
k_{\rm out}\propto e^{-2\kappa_1r},\qquad k(r)=\nu\,e^{-2\kappa_2r},\qquad \kappa_i=\frac{\sqrt{2mV_i}}{\hbar}.
\end{equation}
Each ejection selects its trap afresh, with a probability proportional to $k_{\rm out}$, from traps dense enough to be treated as a continuum. Show that the time spent in the trap satisfies (\ref{regular}), and find $a$.

\textbf{Solution.} Let $q=2\kappa_2r$, $\rho=2\kappa_2R$ and $a=\kappa_1/\kappa_2$. A shell at distance $r$ has a volume proportional to $(R+r)^2dr$, so $q$ has the density $(\rho+q)^2e^{-aq}/N$ with $N=\int_0^\infty(\rho+q)^2e^{-aq}\,dq$. For a given trap the time to return is exponentially distributed, with $1-\hat\psi=s/(s+k)$. With $\ell=\ln(\nu/s)$ the average over traps is
\begin{equation}
1-\hat\psi(s)=\frac1N\int_0^\infty\frac{(\rho+q)^2e^{-aq}}{1+e^{\ell-q}}\,dq .
\label{trapint}
\end{equation}
Substitute $q=\ell+\zeta$. The lower limit becomes $-\ell$. For $0<a<1$ it may be moved to $-\infty$ as $s\to0$, because the integrand falls off as $e^{(1-a)\zeta}$, times a polynomial, towards negative $\zeta$. The basic integral is
\begin{equation}
J(a)=\int_{-\infty}^\infty\frac{e^{-a\zeta}}{1+e^{-\zeta}}\,d\zeta=\frac{\pi}{\sin\pi a},
\end{equation}
and each factor $\zeta$ in the integrand amounts to a derivative $-d/da$. Hence
\begin{equation}
1-\hat\psi(s)\simeq\frac{B(\ell)}{N}\left(\frac s\nu\right)^a,\qquad
B(\ell)=(\rho+\ell)^2J-2(\rho+\ell)J'+J'' .
\label{trap}
\end{equation}
Replacing $s$ by $\lambda s$ changes $\ell$ by the constant $-\ln\lambda$. Since $B$ is a quadratic polynomial in $\ell$, the ratio $B(\ell-\ln\lambda)/B(\ell)$ tends to 1, and (\ref{regular}) follows with
\begin{equation}
a=\frac{\kappa_1}{\kappa_2}=\sqrt{\frac{V_1}{V_2}},\qquad 0<a<1 .
\label{exponent}
\end{equation}

In the time domain $e^{-kt}$ takes the place of $s/(s+k)$. The same substitution, now with $\ell=\ln(\nu t)$, replaces $J(a)$ by $\int_{-\infty}^\infty e^{-a\zeta}\exp(-e^{-\zeta})\,d\zeta=\Gamma(a)$. At long times $S(t)\simeq\Gamma(a)\,[\ln(\nu t)]^2(\nu t)^{-a}/N$. The density $\psi(t)$ is therefore $t^{-1-a}$ times a squared logarithm, which comes from the growing area of the shells.

\subsection*{Problem 7. Blinking of a dot in a trap-filled matrix}

The core of the dot holds one resident electron. Light creates an electron--hole pair in it, and one carrier is ejected into the matrix: an electron or a hole, with probability 1/2 each. After the carrier has returned, the next ejection follows at once. A neutral core is taken as bright and a charged core as dark, and no second carrier is ejected while one is in a trap. Electrons and holes share the model parameters of Problem 6: $V_1=$ 1.0 eV, $V_2=$ 2.5 eV, $R=$ 3 nm, $\nu=$ 10¹³ s$^{-1}$ and the free-electron mass, all assumed. Find the law of the on fraction and describe a set of such dots.

\textbf{Solution.} Ejection of an electron leaves one electron and one hole, which recombine, so the core is neutral and bright until the electron returns. Ejection of a hole leaves two electrons, so the core is charged and dark until the hole returns. In both cases the core then holds one electron again. Each stay in a trap has the transform $\hat\psi$ of Problem 6.

Several bright stays may follow one another, and together they form one bright sojourn. It contains $n$ stays with probability $2^{-n}$, so its transform is
\begin{equation}
\hat\psi_1=\sum_{n=1}^\infty\left(\frac{\hat\psi}{2}\right)^n=\frac{\hat\psi/2}{1-\hat\psi/2},\qquad
1-\hat\psi_1=\frac{1-\hat\psi}{1-\hat\psi/2}\simeq2\,(1-\hat\psi).
\label{runs}
\end{equation}
Dark sojourns have the same transform. The exponent is unchanged and the amplitudes are equal, so the premises of Problem 3 hold and the on fraction follows (\ref{lamperti}), with $a$ from (\ref{exponent}).

\textit{Exponent.} The barriers give $a=$ 0.632. A return rate of $1/t$ with $t=$ 100 s belongs to a trap at the distance $r=\ln(\nu t)/2\kappa_2=$ 2.13 nm from the dot surface. By (\ref{trap}) the local exponent at $s=1/t$ is
\begin{equation}
\frac{d\ln(1-\hat\psi)}{d\ln s}=a-\frac{B'(\ell)}{B(\ell)},
\end{equation}
which equals 0.608. It lies below $a$ and tends to $a$ as $\ell\to\infty$, since $B'/B\to0$.

\textit{Spread between dots.} In the limit of long observation, (\ref{variance}) gives a mean on fraction of 1/2 and a standard deviation of 0.303. Equation (\ref{cdf}) gives the share of dots in each range of $x$:

\begin{center}
\begin{tabular}{ll}
Range of the on fraction & Share of dots\\ \hline
below 0.1 or above 0.9 & 0.250\\
between 0.4 and 0.6 & 0.195
\end{tabular}
\end{center}

The two ranges have the same total width, and the outer one holds more dots. For the diffusing coordinate of Problem 1, the arcsine law (\ref{arcsine}) puts a still larger share, 0.410, into the outer range.

\textit{Time average and ensemble average.} Extending the observation of one dot does not reduce the standard deviation below its limit. Averaging over $M$ independent dots divides it by $\sqrt M$; for $M=$ 100 it becomes 0.0303. In this model the brightness of the ensemble approaches the value 1/2, while each single dot keeps a random on fraction distributed according to (\ref{lamperti}).